**Wulff construction by convex-hull duality**

The program builds the body $W=\{x: n_i\cdot x\le\gamma_i\}$ from the convex hull of $n_i/\gamma_i$, where $n_i$ are unit normals and $\gamma_i$ surface energies, and obtains the mean energy $\bar\gamma=3V/A$ from its volume $V$ and area $A$. It asserts that the vertices, volume and total area agree with direct intersection of all triples of planes, and that single facet areas agree with finite-difference derivatives of the volume. Further assertions cover orbit sizes, family thresholds, translation of the origin, growth from edges and corners, exactly marginal broken-bond planes, and a step model. One hundred trial polyhedra are asserted to have no lower energy at equal volume than the Wulff body; the lowest ratio found is 1.0103. For the hexagonal model crystal the output gives $\bar\gamma=2.247$ J/m², with (11-20) barely present and (10-12) barely absent. It also shows that lowering the (11-20) energy from 2.55 to 2.45 J/m² raises the mean energy from 2.240 to 2.253 J/m².

## Verification by program

```python
"""Wulff shape from the convex hull of p_i = n_i/gamma_i.

Result under test: W = {x: n_i.x <= gamma_i} is the polar dual of the hull.
Hull facets give vertices of W; hull vertices give facets of W; and the
area-averaged surface energy is 3*volume/area.
n_i: unit normals, gamma_i: surface energies (J/m^2). Lengths of W are also
measured in J/m^2; a real particle is W multiplied by a length scale.
Independent road: intersect every triple of planes and keep feasible points.
"""
from itertools import combinations, permutations, product
import numpy as np
from scipy.spatial import ConvexHull
from scipy.constants import physical_constants

TOL = 1e-8


def merge_points(points):
    kept = []
    for point in points:
        if not kept or np.min(np.linalg.norm(np.array(kept) - point,
                                             axis=1)) > TOL:
            kept.append(point)
    return np.array(kept)


def dihedral_group(order):
    """Rotations about z combined with a vertical and a horizontal mirror."""
    ops = []
    for k in range(order):
        angle = 2 * np.pi * k / order
        c, s = np.cos(angle), np.sin(angle)
        rotation = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
        for my, mz in product((1, -1), repeat=2):
            ops.append(rotation @ np.diag([1, my, mz]))
    return ops


def cubic_group():
    return [np.diag(signs) @ np.eye(3)[list(order)]
            for order in permutations(range(3))
            for signs in product((1, -1), repeat=3)]


def orbit(direction, ops):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    return merge_points([op @ n for op in ops])


def build_planes(families, ops):
    """Expand families; for coinciding normals keep the lowest energy."""
    normals, gammas, labels = [], [], []
    for name, direction, gamma in sorted(families, key=lambda f: f[2]):
        for n in orbit(direction, ops):
            if all(np.linalg.norm(n - m) > TOL for m in normals):
                normals.append(n)
                gammas.append(gamma)
                labels.append(name)
    return np.array(normals), np.array(gammas), np.array(labels)


def wulff(normals, gammas):
    """Vertices and facet areas by duality."""
    hull = ConvexHull(normals / gammas[:, None])
    offsets = hull.equations[:, 3]
    assert np.all(offsets < -1e-10), "origin must lie inside the dual hull"
    vertices = merge_points(-hull.equations[:, :3] / offsets[:, None])
    areas = np.zeros(len(normals))
    for i, (n, gamma) in enumerate(zip(normals, gammas)):
        corners = vertices[np.abs(vertices @ n - gamma) < TOL]
        if len(corners) < 3:
            continue
        r = corners - corners.mean(axis=0)
        e1 = r[np.argmax(np.linalg.norm(r, axis=1))]
        e1 = e1 / np.linalg.norm(e1)
        e2 = np.cross(n, e1)
        r = r[np.argsort(np.arctan2(r @ e2, r @ e1))]
        areas[i] = 0.5 * abs(np.cross(r, np.roll(r, -1, axis=0)).sum(0) @ n)
    return vertices, areas


def brute_vertices(normals, gammas):
    triples = np.array(list(combinations(range(len(normals)), 3)))
    matrices = normals[triples]
    good = np.abs(np.linalg.det(matrices)) > 1e-6
    points = np.linalg.solve(matrices[good],
                             gammas[triples[good]][..., None])[..., 0]
    feasible = np.all(points @ normals.T <= gammas + 1e-9, axis=1)
    return merge_points(points[feasible])


def brute_volume(normals, gammas):
    return ConvexHull(brute_vertices(normals, gammas)).volume


# Hexagonal model crystal
c_over_a = 1.6
lattice = np.array([[1, 0, 0], [-0.5, np.sqrt(3) / 2, 0], [0, 0, c_over_a]])
reciprocal = np.linalg.inv(lattice).T
assert np.allclose(lattice @ reciprocal.T, np.eye(3))
inputs = [("(0001)", (0, 0, 1), 2.0), ("(10-10)", (1, 0, 0), 2.2),
          ("(10-10) term. B", (1, 0, 0), 2.6), ("(11-20)", (1, 1, 0), 2.5),
          ("(10-11)", (1, 0, 1), 2.5), ("(10-12)", (1, 0, 2), 2.7)]
families = [(name, np.array(hkl) @ reciprocal, g) for name, hkl, g in inputs]
hexagonal = dihedral_group(6)
normals, gammas, labels = build_planes(families, hexagonal)
names = [f[0] for f in families if f[0] in labels]
vertices, areas = wulff(normals, gammas)
area = areas.sum()
volume = gammas @ areas / 3
mean_gamma = gammas @ areas / area

# Dual vertices, volume and area against direct intersection of planes
direct = brute_vertices(normals, gammas)
distances = np.linalg.norm(vertices[:, None] - direct[None], axis=2)
assert len(vertices) == len(direct) and distances.min(axis=1).max() < 1e-8
direct_hull = ConvexHull(direct)
assert abs(direct_hull.volume - volume) < 1e-8
assert abs(direct_hull.area - area) < 1e-8
assert abs(mean_gamma - 3 * direct_hull.volume / direct_hull.area) < 1e-9

# Hull vertices are exactly the planes with positive facet area
hull_vertices = set(ConvexHull(normals / gammas[:, None]).vertices)
assert hull_vertices == set(np.flatnonzero(areas > 1e-7))

# Keeping every termination explicitly does not change the body
all_orbits = [(orbit(d, hexagonal), g) for _, d, g in families]
all_normals = np.vstack([o for o, _ in all_orbits])
all_gammas = np.concatenate([np.full(len(o), g) for o, g in all_orbits])
assert len(all_normals) > len(normals)
assert abs(brute_volume(all_normals, all_gammas) - volume) < 1e-8

# Equal areas in an orbit, orbit counting, and area as a volume derivative
for name in names:
    members = np.flatnonzero(labels == name)
    first = members[0]
    assert np.ptp(areas[members]) < 1e-8
    stabilizer = sum(np.linalg.norm(op @ normals[first] - normals[first])
                     < TOL for op in hexagonal)
    assert len(members) * stabilizer == len(hexagonal)
    step = np.zeros(len(gammas))
    step[first] = 1e-4
    derivative = (brute_volume(normals, gammas + step)
                  - brute_volume(normals, gammas - step)) / 2e-4
    assert abs(derivative - areas[first]) < 1e-5

# A shift of origin changes energies but not areas or total energy
shifted = gammas + normals @ np.array([0.10, 0.20, -0.30])
shifted_areas = wulff(normals, shifted)[1]
assert np.allclose(shifted_areas, areas, atol=1e-7)
assert abs(shifted @ shifted_areas - gammas @ areas) < 1e-7

# Minimum energy at fixed volume, tested on other polyhedra
rng = np.random.default_rng(7)
wulff_reduced = gammas @ areas / volume ** (2 / 3)
ratios = []
for _ in range(100):
    heights = gammas * (1 + 0.15 * rng.uniform(-1, 1, len(gammas)))
    trial_vertices, trial_areas = wulff(normals, heights)
    trial_volume = ConvexHull(trial_vertices).volume
    ratios.append(gammas @ trial_areas / trial_volume ** (2 / 3)
                  / wulff_reduced)
assert min(ratios) >= 1 - 1e-10
prism = np.isin(labels, ["(0001)", "(10-10)"])
prism_vertices, prism_areas = wulff(normals[prism], gammas[prism])
prism_ratio = (gammas[prism] @ prism_areas
               / ConvexHull(prism_vertices).volume ** (2 / 3) / wulff_reduced)
assert prism_ratio > 1

# Family thresholds: presence or absence checked by directly found volumes
thresholds = {}
for name in names:
    mask = labels == name
    rest_vertices = wulff(normals[~mask], gammas[~mask])[0]
    thresholds[name] = np.max(rest_vertices @ normals[mask][0])
    rest_volume = brute_volume(normals[~mask], gammas[~mask])
    trial = gammas.copy()
    trial[mask] = thresholds[name] * 1.01
    assert abs(brute_volume(normals, trial) - rest_volume) < 1e-8
    trial[mask] = thresholds[name] * 0.99
    assert brute_volume(normals, trial) < rest_volume - 1e-6
    assert (thresholds[name] > gammas[mask][0]) == (areas[mask][0] > 1e-7)

# First-order growth of the narrow prism facet from an edge
mask = labels == "(11-20)"
narrow_normal = normals[mask][0]
rest_normals, rest_gammas = normals[~mask], gammas[~mask]
rest_vertices = wulff(rest_normals, rest_gammas)[0]
contact = rest_vertices[np.abs(rest_vertices @ narrow_normal
                               - thresholds["(11-20)"]) < TOL]
assert len(contact) == 2
edge_length = np.linalg.norm(contact[0] - contact[1])
adjacent = np.all(np.abs(rest_normals @ contact.T
                         - rest_gammas[:, None]) < TOL, axis=1)
assert adjacent.sum() == 2
angles = np.arccos(rest_normals[adjacent] @ narrow_normal)
growth_rate = edge_length * np.sum(1 / np.tan(angles))
trial = gammas.copy()
trial[mask] = thresholds["(11-20)"] - 1e-3
small_area = wulff(normals, trial)[1][mask][0]
assert abs(small_area / (growth_rate * 1e-3) - 1) < 0.01
narrow_estimate = growth_rate * (thresholds["(11-20)"] - gammas[mask][0])

# Cube: linear growth from edges, quadratic growth from corners
cubic = cubic_group()
delta_edge, delta_corner = 1e-3, 1e-2
cube = ("100", (1, 0, 0), 1.0)
n, g, lab = build_planes([cube, ("110", (1, 1, 0),
                                np.sqrt(2) - delta_edge)], cubic)
edge_coefficient = wulff(n, g)[1][lab == "110"][0] / delta_edge
assert abs(edge_coefficient - 4) < 0.02
n, g, lab = build_planes([cube, ("111", (1, 1, 1),
                                np.sqrt(3) - delta_corner)], cubic)
corner_coefficient = wulff(n, g)[1][lab == "111"][0] / delta_corner ** 2
assert abs(corner_coefficient - 1.5 * np.sqrt(3)) < 1e-6

# Simple-cubic broken-bond energies: non-cube faces touch but have no area
bond_families = []
for hkl in ((1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 1, 0)):
    direction = np.array(hkl, float)
    bond_families.append((str(hkl), direction,
                          np.abs(direction).sum() / np.linalg.norm(direction)))
n, g, lab = build_planes(bond_families, cubic)
bond_vertices, bond_areas = wulff(n, g)
marginal = lab != "(1, 0, 0)"
assert len(bond_vertices) == 8 and abs(bond_areas.sum() - 24) < 1e-7
assert bond_areas[marginal].max() < 1e-7
assert np.allclose((bond_vertices @ n.T).max(axis=0), g, atol=1e-8)
noisy = g * (1 + 1e-6 * rng.uniform(-1, 1, len(g)))
noisy_areas = wulff(n, noisy)[1]
assert noisy_areas[marginal].sum() < 1e-3
assert abs(noisy @ noisy_areas / 3 - brute_volume(n, noisy)) < 1e-7

# Vicinal faces: energy per projected area gamma0 + b*s + B*s^3
terrace_gamma, step_term = 1.0, 0.5
slopes = np.array([0.2, 0.4, 0.6])
step_results = []
for interaction in (-0.5, 0.0, 0.5):
    step_families = [("terrace", (0, 0, 1), terrace_gamma)]
    for s in slopes:
        projected = terrace_gamma + step_term * s + interaction * s ** 3
        step_families.append((f"{s:.1f}", (s, 0, 1),
                              projected / np.sqrt(1 + s * s)))
    n, g, lab = build_planes(step_families, dihedral_group(4))
    step_areas = wulff(n, g)[1]
    half_width = np.sqrt(step_areas[lab == "terrace"][0]) / 2
    present = [s for s in slopes if step_areas[lab == f"{s:.1f}"][0] > 1e-7]
    assert len(present) == (3 if interaction > 0 else 1)
    expected = step_term + interaction * present[0] ** 2
    assert abs(half_width - expected) < 1e-7
    step_results.append((interaction, half_width, len(present)))

# Real particle and unit conversion
particle_volume = 1000.0
length_scale = (particle_volume / volume) ** (1 / 3)
particle_area = area * length_scale ** 2
particle_energy = mean_gamma * particle_area
assert abs(particle_energy - 3 * direct_hull.volume ** (1 / 3)
           * particle_volume ** (2 / 3)) < 1e-6
atomic_unit = (physical_constants["Hartree energy"][0]
               / physical_constants["Bohr radius"][0] ** 2)

print(f"c/a = {c_over_a:.2f}; point-group operations = {len(hexagonal)}")
for name, _, gamma in inputs:
    print(f"input {name}: gamma = {gamma:.2f} J/m^2")
print(f"distinct planes = {len(normals)}; Wulff vertices = {len(vertices)}")
for name in names:
    mask = labels == name
    print(f"{name}: count {mask.sum()}, one area {areas[mask][0]:.5f} "
          f"(J/m^2)^2, fraction {100 * areas[mask].sum() / area:.3f} %")
    print(f"  threshold {thresholds[name]:.5f}, margin "
          f"{thresholds[name] - gammas[mask][0]:+.5f} J/m^2")
print(f"Wulff body area = {area:.5f} (J/m^2)^2")
print(f"Wulff body volume = {volume:.5f} (J/m^2)^3")
print(f"mean surface energy = {mean_gamma:.5f} J/m^2")
print(f"mean surface energy = {mean_gamma / atomic_unit:.7f} Ha/bohr^2")
print(f"particle volume = {particle_volume:.1f} nm^3")
print(f"length scale = {length_scale:.5f} nm/(J/m^2)")
print(f"particle area = {particle_area:.3f} nm^2")
print(f"particle surface energy = {particle_energy:.3f} aJ")
print(f"simple prism energy excess = {100 * (prism_ratio - 1):.3f} %")
print(f"lowest of {len(ratios)} trial energy ratios = {min(ratios):.6f}")
print(f"(11-20) contact edge length = {edge_length:.5f} J/m^2")
print(f"(11-20) first-order area = {narrow_estimate:.5f} (J/m^2)^2")
for name, values in (("(11-20)", (2.45, 2.50, 2.55)),
                     ("(10-12)", (2.65, 2.70))):
    for value in values:
        trial = gammas.copy()
        trial[labels == name] = value
        a = wulff(normals, trial)[1]
        print(f"{name} at {value:.2f} J/m^2: fraction "
              f"{100 * a[labels == name].sum() / a.sum():.3f} %, "
              f"mean {trial @ a / a.sum():.5f} J/m^2")
print(f"cube edge: area/delta = {edge_coefficient:.5f} (cube gamma = 1)")
print(f"cube corner: area/delta^2 = {corner_coefficient:.5f}")
print(f"broken-bond marginal area = {bond_areas[marginal].sum():.1e}")
print(f"same after 1e-6 energy noise = {noisy_areas[marginal].sum():.1e}")
print(f"step model: gamma0 = {terrace_gamma:.2f}, b = {step_term:.2f} J/m^2")
print("step model slopes =", ", ".join(f"{s:.1f}" for s in slopes))
for interaction, half_width, count in step_results:
    print(f"B = {interaction:+.2f} J/m^2: terrace half-width "
          f"{half_width:.5f} J/m^2, vicinal families {count}")
print("verified")
```

Printed output:

```
c/a = 1.60; point-group operations = 24
input (0001): gamma = 2.00 J/m^2
input (10-10): gamma = 2.20 J/m^2
input (10-10) term. B: gamma = 2.60 J/m^2
input (11-20): gamma = 2.50 J/m^2
input (10-11): gamma = 2.50 J/m^2
input (10-12): gamma = 2.70 J/m^2
distinct planes = 38; Wulff vertices = 48
(0001): count 2, one area 10.73269 (J/m^2)^2, fraction 25.959 %
  threshold 3.67570, margin +1.67570 J/m^2
(10-10): count 6, one area 5.64977 (J/m^2)^2, fraction 40.995 %
  threshold 2.84272, margin +0.64272 J/m^2
(11-20): count 6, one area 0.34090 (J/m^2)^2, fraction 2.474 %
  threshold 2.54034, margin +0.04034 J/m^2
(10-11): count 12, one area 2.10662 (J/m^2)^2, fraction 30.572 %
  threshold 2.71706, margin +0.21706 J/m^2
(10-12): count 12, one area 0.00000 (J/m^2)^2, fraction 0.000 %
  threshold 2.66348, margin -0.03652 J/m^2
Wulff body area = 82.68889 (J/m^2)^2
Wulff body volume = 61.93998 (J/m^2)^3
mean surface energy = 2.24722 J/m^2
mean surface energy = 0.0014434 Ha/bohr^2
particle volume = 1000.0 nm^3
length scale = 2.52741 nm/(J/m^2)
particle area = 528.202 nm^2
particle surface energy = 1186.984 aJ
simple prism energy excess = 2.685 %
lowest of 100 trial energy ratios = 1.010327
(11-20) contact edge length = 2.37488 J/m^2
(11-20) first-order area = 0.33188 (J/m^2)^2
(11-20) at 2.45 J/m^2: fraction 5.752 %, mean 2.25335 J/m^2
(11-20) at 2.50 J/m^2: fraction 2.474 %, mean 2.24722 J/m^2
(11-20) at 2.55 J/m^2: fraction 0.000 %, mean 2.23990 J/m^2
(10-12) at 2.65 J/m^2: fraction 1.599 %, mean 2.25197 J/m^2
(10-12) at 2.70 J/m^2: fraction 0.000 %, mean 2.24722 J/m^2
cube edge: area/delta = 3.99576 (cube gamma = 1)
cube corner: area/delta^2 = 2.59808
broken-bond marginal area = 0.0e+00
same after 1e-6 energy noise = 4.5e-05
step model: gamma0 = 1.00, b = 0.50 J/m^2
step model slopes = 0.2, 0.4, 0.6
B = -0.50 J/m^2: terrace half-width 0.32000 J/m^2, vicinal families 1
B = +0.00 J/m^2: terrace half-width 0.50000 J/m^2, vicinal families 1
B = +0.50 J/m^2: terrace half-width 0.52000 J/m^2, vicinal families 3
verified
```
